# Counting the Raman modes of tetragonal hafnia from site symmetry: test program

```python
"""Zone-centre modes of tetragonal HfO2, space group P4_2/nmc.

Result under test: the Raman-active modes are A1g + 2 B1g + 3 Eg.
Symbols: R = point operation, t = its fractional translation,
delta = fractional oxygen shift along c, S = site group of an atom.
Axes x, y follow the primitive tetragonal cell edges; z follows c.
The spring, charge and bond-polarizability parameters are round model values.
Atomic units are used internally; frequencies are printed in cm^-1.
"""
import itertools
import numpy as np
from scipy import constants
from pyscf.data import elements

SPECIES = np.array([0, 0, 1, 1, 1, 1])       # 0 = Hf, 1 = O
CELL = np.array([6.8, 6.8, 9.8])             # bohr
DELTA = 0.05
SPRING_CUTOFF = 7.2                        # bohr
BOND_CUTOFF = 6.0                          # bohr
K_HF_O, K_HF_HF, K_O_O = 0.10, 0.02, 0.01   # hartree/bohr^2
R_REF, DECAY = 4.0, 0.8                    # bohr
CHARGES = np.array([4.0, 4.0, -2.0, -2.0, -2.0, -2.0])
IRREPS = ["A1g", "A2g", "B1g", "B2g", "Eg",
          "A1u", "A2u", "B1u", "B2u", "Eu"]


def structure(delta):
    z = 0.25 + delta
    return np.array([[0, 0, 0], [0.5, 0.5, 0.5],
                     [0, 0.5, z], [0, 0.5, z + 0.5],
                     [0.5, 0, -z], [0.5, 0, 0.5 - z]])


def find_operations(positions):
    """Search all tetragonal point operations and possible translations."""
    found = []
    same_species = SPECIES[:, None] == SPECIES[None, :]
    for order in itertools.permutations(range(3)):
        for signs in itertools.product([1, -1], repeat=3):
            R = np.zeros((3, 3))
            R[np.arange(3), order] = signs
            if abs(R[2, 2]) < 0.5:
                continue
            for target in (0, 1):
                t = positions[target] - R @ positions[0]
                images = positions @ R.T + t
                diff = images[:, None, :] - positions[None, :, :]
                diff -= np.round(diff)
                match = (np.linalg.norm(diff, axis=2) < 1e-8) & same_species
                if np.all(match.any(axis=1)):
                    found.append((R, np.round(t, 9) % 1,
                                  np.argmax(match, axis=1)))
    return found


def characters(R):
    """Characters from the functions z, x^2-y^2 and (x,y)."""
    det = np.round(np.linalg.det(R))
    P = det * R
    a2 = P[2, 2]
    b1 = P[0, 0]**2 - P[1, 0]**2
    even = [1.0, a2, b1, a2 * b1, P[0, 0] + P[1, 1]]
    return np.array(even + [det * value for value in even])


def class_name(R):
    det = int(np.round(np.linalg.det(R)))
    P = det * R
    if P[2, 2] < 0:
        kind = 3 if abs(P[0, 0]) > 0.5 else 4
    elif abs(P[0, 0]) < 0.5:
        kind = 1
    else:
        kind = 0 if P[0, 0] > 0 else 2
    proper = ["E", "C4", "C2", "C2 along edge", "C2 diagonal"]
    improper = ["inversion", "S4", "mirror normal z",
                "mirror normal edge", "mirror diagonal"]
    return (proper if det > 0 else improper)[kind]


def displacement_matrix(R, permutation):
    M = np.zeros((18, 18))
    for i, j in enumerate(permutation):
        M[3*j:3*j+3, 3*i:3*i+3] = R
    return M


def neighbours(positions, cutoff):
    pairs = []
    for i, j in itertools.product(range(6), repeat=2):
        for n in itertools.product(range(-2, 3), repeat=3):
            vector = (positions[j] + np.array(n) - positions[i]) * CELL
            distance = np.linalg.norm(vector)
            if 1e-8 < distance < cutoff:
                pairs.append((i, j, vector, distance))
    return pairs


def dynamical_matrix(positions, masses):
    H = np.zeros((18, 18))
    for i, j, vector, r in neighbours(positions, SPRING_CUTOFF):
        if SPECIES[i] != SPECIES[j]:
            k = K_HF_O * np.exp((R_REF - r) / DECAY)
        else:
            k = K_HF_HF if SPECIES[i] == 0 else K_O_O
        block = k * np.outer(vector, vector) / r**2
        H[3*i:3*i+3, 3*i:3*i+3] += block
        H[3*i:3*i+3, 3*j:3*j+3] -= block
    root_mass = np.sqrt(np.repeat(masses, 3))
    return H / np.outer(root_mass, root_mass)


def polarizability_derivative(positions):
    bonds = [b for b in neighbours(positions, BOND_CUTOFF)
             if SPECIES[b[0]] == 0 and SPECIES[b[1]] == 1]
    assert len(bonds) == 16

    def polarizability(u):
        total = np.zeros((3, 3))
        for i, j, vector, _ in bonds:
            v = vector + u[3*j:3*j+3] - u[3*i:3*i+3]
            r = np.linalg.norm(v)
            total += np.exp(r - R_REF) * (np.eye(3) + 2*np.outer(v, v)/r**2)
        return total

    step = 1e-3
    return np.array([(polarizability(step*e) - polarizability(-step*e))
                     / (2*step) for e in np.eye(18)])


def decomposition(counts):
    return " + ".join((str(n) if n > 1 else "") + name
                      for name, n in zip(IRREPS, counts) if n)


def to_integers(values):
    rounded = np.round(values).astype(int)
    assert np.allclose(values, rounded, atol=1e-9)
    return rounded


# Space group, character table and site groups from atomic positions
positions = structure(DELTA)
operations = find_operations(positions)
centred_operations = find_operations(structure(0.0))
assert len(operations) == 16 and len(centred_operations) == 32
table = np.array([characters(R) for R, _, _ in operations])
assert np.allclose(table.T @ table / 16, np.eye(10))
matrices = [displacement_matrix(R, p) for R, _, p in operations]
site_hf = [n for n, op in enumerate(operations) if op[2][0] == 0]
site_o = [n for n, op in enumerate(operations) if op[2][2] == 2]
assert len(site_hf) == 8 and len(site_o) == 4

print("Cell edges a, c (bohr):", CELL[0], CELL[2])
print("Oxygen shift delta (fraction of c):", DELTA)
print("Operations, delta nonzero / zero (count):",
      len(operations), "/", len(centred_operations))
print("Site-group orders Hf, O (count):", len(site_hf), len(site_o))
expected_translation = {"C4": [0.5]*3, "mirror normal z": [0.5]*3,
                        "mirror normal edge": [0]*3,
                        "mirror diagonal": [0.5]*3}
for name, expected in expected_translation.items():
    shifts = [t for R, t, _ in operations if class_name(R) == name]
    assert np.allclose(shifts, expected)
    print("Translation of", name, "(fractions):", shifts[0])

# Horizontal direction of the short bonds at each oxygen: 0 = x, 1 = y
short_axis = {2: 0, 3: 1, 4: 1, 5: 0}
for atom, axis in short_axis.items():
    bonds = [(r, v) for i, j, v, r in neighbours(positions, BOND_CUTOFF)
             if i == atom and SPECIES[j] == 0]
    short = min(r for r, _ in bonds)
    long = max(r for r, _ in bonds)
    assert len(bonds) == 4 and long - short > 0.1
    for r, v in bonds:
        along = axis if r < short + 1e-8 else 1 - axis
        assert abs(v[along]) > 1.0 and abs(v[1 - along]) < 1e-8
print(f"Short and long Hf-O bonds (bohr): {short:.3f} {long:.3f}")

print("Class: size, fixed Hf, fixed O, total character (counts)")
seen = []
for (R, _, p), M in zip(operations, matrices):
    name = class_name(R)
    fixed_hf = sum(p[i] == i for i in range(2))
    fixed_o = sum(p[i] == i for i in range(2, 6))
    assert np.isclose(np.trace(M), (fixed_hf + fixed_o)*np.trace(R))
    if name not in seen:
        seen.append(name)
        size = sum(class_name(op[0]) == name for op in operations)
        print(f"  {name}: {size}, {fixed_hf}, {fixed_o}, "
              f"{int(np.round(np.trace(M)))}")

# Explicit projectors versus induction from one atomic site
dimensions = np.array([1, 1, 1, 1, 2] * 2)
projectors = [d/16 * sum(table[n, g]*matrices[n] for n in range(16))
              for g, d in enumerate(dimensions)]
short_plane = [3*atom + axis for atom, axis in short_axis.items()]
long_plane = [3*atom + 1 - axis for atom, axis in short_axis.items()]
rows = [("Hf z", site_hf, [2], [2, 5]),
        ("Hf x,y", site_hf, [0, 1], [0, 1, 3, 4]),
        ("O z", site_o, [2], [8, 11, 14, 17]),
        ("O horizontal, short-bond plane", site_o, [0], short_plane),
        ("O horizontal, long-bond plane", site_o, [1], long_plane)]
total = np.zeros(10, dtype=int)
for name, site, components, indices in rows:
    induced = to_integers(sum(
        table[n] * sum(operations[n][0][c, c] for c in components)
        for n in site) / len(site))
    outside = np.setdiff1d(np.arange(18), indices)
    assert all(np.allclose(M[np.ix_(outside, indices)], 0) for M in matrices)
    explicit = [np.linalg.matrix_rank(P[np.ix_(indices, indices)], tol=1e-8)//d
                for P, d in zip(projectors, dimensions)]
    assert np.array_equal(induced, explicit)
    total += induced
    print("Induced from", name + ":", decomposition(induced))

full_count = to_integers(table.T @ np.array([np.trace(M) for M in matrices])/16)
assert np.array_equal(total, full_count) and total @ dimensions == 18
acoustic = to_integers(table.T @ np.array([np.trace(op[0])
                                           for op in operations])/16)
tensor_count = to_integers(table.T @ np.array([
    (np.trace(R)**2 + np.trace(R @ R))/2 for R, _, _ in operations])/16)
raman_count = np.where(tensor_count > 0, total - acoustic, 0)
assert dict(zip(IRREPS, raman_count)) == {
    name: {"A1g": 1, "B1g": 2, "Eg": 3}.get(name, 0) for name in IRREPS}
print("All modes:", decomposition(total))
print("Acoustic modes:", decomposition(acoustic))
print("Symmetric tensor:", decomposition(tensor_count))
print("Raman modes:", decomposition(raman_count))
print("Raman mode count / level count:", raman_count @ dimensions,
      "/", raman_count.sum())

# Spring crystal: frequencies, Raman tensors and dipoles
mass_table = np.array([elements.MASSES[72], elements.MASSES[8]], dtype=float)
masses = mass_table[SPECIES] * constants.atomic_mass / constants.m_e
to_cm = constants.value("hartree-inverse meter relationship") / 100
root_mass = np.sqrt(np.repeat(masses, 3))
D = dynamical_matrix(positions, masses)
assert all(np.allclose(M @ D, D @ M, atol=1e-16, rtol=1e-9) for M in matrices)
derivative = polarizability_derivative(positions)
bases = []
for P in projectors:
    values, vectors = np.linalg.eigh(P)
    bases.append(vectors[:, values > 0.5])


def block_modes(matrix, basis):
    values, vectors = np.linalg.eigh(basis.T @ matrix @ basis)
    return values, basis @ vectors


levels, all_values = [], []
for name, basis, d in zip(IRREPS, bases, dimensions):
    if basis.shape[1] == 0:
        continue
    values, vectors = block_modes(D, basis)
    all_values.extend(values)
    for start in range(0, len(values), d):
        members = slice(start, start + d)
        assert np.ptp(values[members]) < 1e-9 * np.max(np.diag(D))
        motion = vectors[:, members] / root_mass[:, None]
        tensors = np.einsum("im,iab->mab", motion, derivative)
        dipoles = np.einsum("im,ia->ma", motion.reshape(18, d),
                            np.kron(CHARGES[:, None], np.eye(3)))
        frequency = np.sqrt(max(values[members].mean(), 0)) * to_cm
        levels.append([name, d, frequency, np.sum(tensors**2),
                       np.sum(dipoles**2), tensors])
assert np.allclose(np.sort(all_values), np.linalg.eigvalsh(D),
                   atol=1e-9*np.max(np.diag(D)), rtol=0)
assert sum(level[1] for level in levels if level[2] < 1.0) == 3
max_raman = max(level[3] for level in levels)
max_dipole = max(level[4] for level in levels)

print("Masses Hf, O (u):", np.round(mass_table, 3))
print("Springs Hf-O at 4 bohr, Hf-Hf, O-O (hartree/bohr^2):",
      K_HF_O, K_HF_HF, K_O_O)
print("Level: degeneracy, frequency (cm^-1), relative Raman, relative IR")
for name, d, frequency, raman, dipole, tensors in levels:
    raman, dipole = raman/max_raman, dipole/max_dipole
    optical = frequency > 1.0
    assert (raman > 1e-8) == (name in ("A1g", "B1g", "Eg"))
    assert (dipole > 1e-8) == (optical and name in ("A2u", "Eu"))
    scale = np.sqrt(max_raman)
    for T in tensors / scale:
        if name == "A1g":
            shape = np.diag([T[0, 0], T[0, 0], T[2, 2]])
        elif name == "B1g":
            shape = np.diag([T[0, 0], -T[0, 0], 0])
            turn = np.array([[1, 1, 0], [-1, 1, 0],
                             [0, 0, np.sqrt(2)]]) / np.sqrt(2)
            assert np.allclose(np.diag(turn @ T @ turn.T), 0, atol=1e-8)
        elif name == "Eg":
            shape = np.array([[0, 0, T[0, 2]], [0, 0, T[1, 2]],
                              [T[0, 2], T[1, 2], 0]])
        else:
            shape = np.zeros((3, 3))
        assert np.allclose(T, shape, atol=1e-8)
    print(f"  {name}: {d}, {frequency:.1f}, "
          f"{raman if raman > 1e-8 else 0:.2e}, "
          f"{dipole if dipole > 1e-8 else 0:.2e}")
raman_frequencies = np.sort([v[2] for v in levels if v[3] > 1e-8*max_raman])
assert len(raman_frequencies) == 6
assert np.min(np.diff(raman_frequencies)) > 1e-3

# Without the oxygen shift, extra centring makes the folded modes Raman inactive
D_zero = dynamical_matrix(structure(0.0), masses)
derivative_zero = polarizability_derivative(structure(0.0))
active_zero = {}
for name in ("A1g", "B1g", "Eg"):
    _, vectors = block_modes(D_zero, bases[IRREPS.index(name)])
    tensors = np.einsum("im,iab->mab", vectors/root_mass[:, None],
                        derivative_zero)
    strengths = np.sum(tensors**2, axis=(1, 2)) / max_raman
    active_zero[name] = int(np.sum(strengths > 1e-8))
assert active_zero == {"A1g": 0, "B1g": 1, "Eg": 2}
print("Active modes at delta=0, A1g, B1g, Eg (count, each member of a pair):",
      *active_zero.values())
print("finished without a failed check")
```

It prints:

```
Cell edges a, c (bohr): 6.8 9.8
Oxygen shift delta (fraction of c): 0.05
Operations, delta nonzero / zero (count): 16 / 32
Site-group orders Hf, O (count): 8 4
Translation of C4 (fractions): [0.5 0.5 0.5]
Translation of mirror normal z (fractions): [0.5 0.5 0.5]
Translation of mirror normal edge (fractions): [0. 0. 0.]
Translation of mirror diagonal (fractions): [0.5 0.5 0.5]
Short and long Hf-O bonds (bohr): 3.924 4.495
Class: size, fixed Hf, fixed O, total character (counts)
  E: 1, 2, 4, 18
  mirror normal z: 1, 0, 0, 0
  mirror normal edge: 2, 2, 4, 6
  C2 along edge: 2, 0, 0, 0
  C2: 1, 2, 4, -6
  inversion: 1, 0, 0, 0
  mirror diagonal: 2, 0, 0, 0
  C2 diagonal: 2, 2, 0, -2
  C4: 2, 0, 0, 0
  S4: 2, 2, 0, -2
Induced from Hf z: B1g + A2u
Induced from Hf x,y: Eg + Eu
Induced from O z: A1g + B1g + A2u + B2u
Induced from O horizontal, short-bond plane: Eg + Eu
Induced from O horizontal, long-bond plane: Eg + Eu
All modes: A1g + 2B1g + 3Eg + 2A2u + B2u + 3Eu
Acoustic modes: A2u + Eu
Symmetric tensor: 2A1g + B1g + B2g + Eg
Raman modes: A1g + 2B1g + 3Eg
Raman mode count / level count: 9 / 6
Masses Hf, O (u): [178.49   15.999]
Springs Hf-O at 4 bohr, Hf-Hf, O-O (hartree/bohr^2): 0.1 0.02 0.01
Level: degeneracy, frequency (cm^-1), relative Raman, relative IR
  A1g: 1, 474.0, 1.00e+00, 0.00e+00
  B1g: 1, 232.0, 4.61e-03, 0.00e+00
  B1g: 1, 488.1, 1.51e-01, 0.00e+00
  Eg: 2, 145.7, 2.20e-04, 0.00e+00
  Eg: 2, 430.4, 5.06e-01, 0.00e+00
  Eg: 2, 616.1, 1.80e-03, 0.00e+00
  A2u: 1, 0.0, 0.00e+00, 0.00e+00
  A2u: 1, 443.4, 0.00e+00, 9.68e-01
  B2u: 1, 534.3, 0.00e+00, 0.00e+00
  Eu: 2, 0.0, 0.00e+00, 0.00e+00
  Eu: 2, 362.0, 0.00e+00, 1.00e+00
  Eu: 2, 562.6, 0.00e+00, 9.36e-01
Active modes at delta=0, A1g, B1g, Eg (count, each member of a pair): 0 1 2
finished without a failed check
```
